# Saturation exposure for narrowing a long cylindrical pore by atomic layer deposition: a numerical check

```python
"""Saturation exposure for coating a long, closed cylindrical pore in cycles.

Result under test: with diffusion-limited Knudsen transport, the exposure
(mouth pressure x time) summed over saturated cycles from radius r0 to r1 is
    (3/8) K sqrt(2 pi m k T) (L^2/g) (1/r1 - 1/r0)
K: molecules taken up per wall area per cycle; m: molecular mass;
k: Boltzmann constant; T: temperature; L: pore length;
g: loss of radius per cycle.
The dimensionless dose is (molecules striking unit mouth area) / K.
Material inputs are rough typical values for a strontium oxide process.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import solve_toeplitz

# Worked example, lengths in nm unless the name says otherwise
r_start, r_end, growth, length = 50.0, 20.0, 0.04, 50000.0
film_density = 29.0            # Sr atoms per nm^3
mass_u, diameter = 470.0, 1.0  # precursor mass (u) and diameter (nm)
temperature = 523.0            # K
p_precursor, p_total = 0.1, 1.0  # Torr
sticking, end_coverage = 0.01, 0.99
end_log = -np.log(1 - end_coverage)

uptake = film_density * growth  # molecules per nm^2
mass = mass_u * const.atomic_mass
kT = const.k * temperature
gas_density = p_precursor * const.torr / kT  # m^-3
mean_speed = np.sqrt(8 * kT / (np.pi * mass))

# One-way flux from the Maxwell distribution
flux_integral = quad(lambda x: x * np.exp(-x * x / 2), 0, np.inf)[0]
flux_quad = gas_density * np.sqrt(kT / mass) * flux_integral
flux_quad /= np.sqrt(2 * np.pi)
flux_formula = p_precursor * const.torr / np.sqrt(2 * np.pi * mass * kT)
assert abs(flux_quad / flux_formula - 1) < 1e-8
assert abs(gas_density * mean_speed / 4 / flux_quad - 1) < 1e-8


def disc_view(distance):
    """Fraction passed between equal coaxial discs of unit radius."""
    d = distance
    return 2 / (d * d + 2 + d * np.sqrt(d * d + 4))


def inverse_transmission(tube_length, ring):
    """Free molecular tube of unit radius, from wall-ring exchange."""
    n = int(round(tube_length / ring))
    view = disc_view(ring * np.arange(n + 2))
    hop = np.empty(n)
    hop[0] = 1 - (1 - view[1]) / ring
    hop[1:] = (view[:n-1] - 2 * view[1:n] + view[2:n+1]) / (2 * ring)
    column = -hop
    column[0] += 1
    entry = view[:n] - view[1:n+1]
    escape = solve_toeplitz(column, entry[::-1] / (2 * ring))
    return 1 / (view[n] + entry @ escape)


def extrapolated_inverse(tube_length):
    """Remove the leading, quadratic error of the ring width."""
    coarse = inverse_transmission(tube_length, 0.2)
    fine = inverse_transmission(tube_length, 0.1)
    return (4 * fine - coarse) / 3


# Long-tube resistance slope is (v/4)r/D, so it yields D/(r v)
inverse_short = extrapolated_inverse(500.0)
inverse_long = extrapolated_inverse(1000.0)
resistance_slope = (inverse_long - inverse_short) / 500.0
diffusivity_ratio = 1 / (4 * resistance_slope)
# Finite tubes keep a slowly varying end correction of order 0.1 percent
assert abs(diffusivity_ratio / (2 / 3) - 1) < 0.005
mouth_resistance = inverse_long - 3 * 1000.0 / 8


def simulated_dose(aspect, cells, inventory):
    """Time-dependent diffusion and Langmuir uptake; aspect is L/r.

    Returns the dimensionless dose when the closed end reaches end_coverage.
    Time unit: 2 K L^2/(n0 D r); inventory is n0 r/(2K).
    """
    reaction = 0.75 * sticking * aspect**2
    dx = 1 / cells

    def rhs(_time, state):
        gas, coverage = state[0::2], state[1::2]
        rate = reaction * gas * (1 - coverage)
        flow = np.zeros(cells + 1)
        flow[0] = 2 * (1 - gas[0]) / dx
        flow[1:-1] = (gas[:-1] - gas[1:]) / dx
        change = np.empty_like(state)
        change[0::2] = ((flow[:-1] - flow[1:]) / dx - rate) / inventory
        change[1::2] = rate
        return change

    def saturated(_time, state):
        return state[-1] - end_coverage
    saturated.terminal = True

    limit = 1 + 2 * end_log / reaction
    run = solve_ivp(rhs, (0, limit), np.zeros(2 * cells), method="LSODA",
                    events=saturated, rtol=1e-5, atol=1e-8,
                    lband=2, uband=2)
    assert run.success and len(run.t_events[0]) == 1
    return reaction * run.t_events[0][0] / sticking


# Coarse coating sequence: every cycle solved in time
test_length, test_growth, test_inventory = 10000.0, 3.0, 1e-3
test_radii = r_start - test_growth * np.arange(10)
test_doses = np.array([simulated_dose(test_length / r, 120, test_inventory)
                       for r in test_radii])
running_dose = np.cumsum(test_doses)
cycle_count = np.arange(1, 11)
running_squares = np.cumsum(1 / test_radii**2)
diffusive = 0.375 * test_length**2 * running_squares
kinetic = cycle_count * end_log / sticking
lower = end_coverage * diffusive + kinetic
upper = (1 + test_inventory) * diffusive + kinetic
# Slack covers the time integrator's accumulated error
assert np.all(running_dose > lower * (1 - 1e-3))
assert np.all(running_dose < upper * (1 + 1e-3))
reached = r_start - test_growth * cycle_count
closed = (1 / (reached + test_growth / 2)
          - 1 / (r_start + test_growth / 2)) / test_growth
closed_dose = 0.375 * test_length**2 * closed + kinetic
# Tolerance covers incomplete end coverage and the closed form's own excess
# over the explicit sum, which is about 0.25 percent for these coarse steps
assert np.all(abs(running_dose / closed_dose - 1) < 0.012)

# Short pores with slow sticking: halving the radius hardly matters
short_ratio = simulated_dose(10, 60, 1e-3) / simulated_dose(5, 60, 1e-3)
assert 1.0 < short_ratio < 1.15

# First dose of the worked example, solved in time
inventory_start = gas_density * r_start * 1e-9 / (2 * uptake * 1e18)
first_simulated = simulated_dose(length / r_start, 250, inventory_start)
first_diffusive = 0.375 * (length / r_start)**2
first_kinetic = end_log / sticking
assert first_simulated > (end_coverage * first_diffusive
                          + first_kinetic) * (1 - 1e-3)
assert first_simulated < ((1 + inventory_start) * first_diffusive
                          + first_kinetic) * (1 + 1e-3)

# Worked example: explicit sum against the closed form
cycles = int(round((r_start - r_end) / growth))
radii = r_start - growth * np.arange(cycles)
flat_exposure = uptake * 1e18 * np.sqrt(2 * np.pi * mass * kT) / const.torr
prefactor = 0.375 * flat_exposure * length**2  # Torr s nm^2
doses = prefactor / radii**2
total_explicit = doses.sum()
total_formula = prefactor / growth * (1 / r_end - 1 / r_start)
total_midpoint = prefactor / growth * (
    1 / (r_end + growth / 2) - 1 / (r_start + growth / 2))
assert total_explicit < total_midpoint < total_formula
assert abs(total_midpoint / total_explicit - 1) < 1e-5
excess = total_formula / total_explicit - 1
excess_estimate = growth / 2 * (1 / r_start + 1 / r_end)
assert abs(excess / excess_estimate - 1) < 0.01
fixed_ratio = cycles * doses[-1] / total_explicit
assert abs(fixed_ratio / (r_start / r_end) - 1) < 0.005

# Effects left out of the leading law
size_factor = (1 - diameter / (2 * radii))**-3
size_sum = (doses * size_factor).sum() / total_explicit - 1
size_last = size_factor[-1] - 1
mouth = 16 * mouth_resistance * r_start / (3 * length)
bottom = r_start / length
sticking_share = cycles * end_log / sticking * flat_exposure / total_explicit
front_width = 2 * r_start / np.sqrt(3 * sticking)
curvature = growth / (2 * radii[-1])
lengthening = (1 + (r_start - r_end) / length)**2 - 1
free_path = kT / (np.sqrt(2) * np.pi * (diameter * 1e-9)**2
                  * p_total * const.torr) * 1e9
knudsen = free_path / (2 * r_start)
longest_time = doses[-1] / p_precursor
parasitic = 0.01 * growth / longest_time * 3600
assert knudsen > 10 and inventory_start < 1e-3
assert max(mouth, bottom, sticking_share, curvature, lengthening) < 0.03
assert size_sum < 0.1

print(f"Initial, final radius: {r_start:.0f}, {r_end:.0f} nm")
print(f"Pore length: {length/1000:.0f} micrometre")
print(f"Growth per cycle: {growth:.2f} nm; cycles: {cycles}")
print(f"Film density: {film_density:.0f} Sr atoms/nm^3")
print(f"Uptake per cycle K: {uptake:.2f} molecules/nm^2")
print(f"Precursor mass: {mass_u:.0f} u; diameter: {diameter:.1f} nm")
print(f"Temperature: {temperature:.0f} K")
print(f"Precursor, total pressure: {p_precursor:.1f}, {p_total:.1f} Torr")
print(f"Sticking: {sticking:.2f}; end coverage: {end_coverage:.2f}")
print(f"Mean molecular speed: {mean_speed:.1f} m/s")
print(f"D/(r v) from wall exchange: {diffusivity_ratio:.4f} (no unit)")
print(f"D/(r v) from formula: {2/3:.4f} (no unit)")
print(f"Test pore length: {test_length/1000:.0f} micrometre")
print(f"Test growth per cycle: {test_growth:.0f} nm; cycles: 10")
for index in (0, 4, 9):
    print(f"Test to {reached[index]:.0f} nm, summed dose/K: "
          f"simulated {running_dose[index]:.0f}, "
          f"closed form {closed_dose[index]:.0f}")
print(f"Short pore L/r 5 to 10, dose ratio: {short_ratio:.3f}")
print(f"First dose/K simulated: {first_simulated:.0f} (no unit)")
print(f"First dose/K diffusive law: {first_diffusive:.0f} (no unit)")
print(f"First dose/K sticking term: {first_kinetic:.0f} (no unit)")
print(f"Flat-surface unit K sqrt(2 pi m k T): {flat_exposure:.3e} Torr s")
print(f"First-cycle exposure: {doses[0]:.3f} Torr s")
print(f"Last-cycle exposure: {doses[-1]:.3f} Torr s")
print(f"First dose time: {doses[0]/p_precursor:.2f} s")
print(f"Last dose time: {longest_time:.2f} s")
print(f"Total, explicit sum: {total_explicit:.2f} Torr s")
print(f"Total, midpoint form: {total_midpoint:.2f} Torr s")
print(f"Total, leading law: {total_formula:.2f} Torr s")
print(f"Total, leading law: {total_formula*const.torr:.3e} Pa s")
print(f"Leading-law excess: {100*excess:.3f} %")
print(f"Total dosing time: {total_explicit/p_precursor/3600:.2f} h")
for radius in (40.0, 30.0, 10.0):
    value = prefactor / growth * (1 / radius - 1 / r_start)
    print(f"Leading-law total to {radius:.0f} nm: {value:.1f} Torr s")
print(f"Fixed last dose / matched doses: {fixed_ratio:.3f} (no unit)")
print(f"Molecular size, last dose: +{100*size_last:.2f} %")
print(f"Molecular size, total: +{100*size_sum:.2f} %")
print(f"Extra resistance c, both ends of an open tube: {mouth_resistance:.2f} (no unit)")
print(f"Upper bound on mouth effect (c of both ends), first dose: +{100*mouth:.2f} %")
print(f"Pore bottom, first dose: +{100*bottom:.2f} %")
print(f"Sticking term alone, total: +{100*sticking_share:.3f} %")
print(f"Decay length of low-coverage tail, first dose: {front_width:.0f} nm")
print(f"Shell curvature, last dose: -{100*curvature:.3f} %")
print(f"Mouth film alone (offset by film on closed end), last dose: +{100*lengthening:.3f} %")
print(f"Gas inventory / wall uptake: {inventory_start:.2e} (no unit)")
print(f"Mean free path among like molecules: {free_path/1000:.1f} micrometre")
print(f"That mean free path / initial diameter: {knudsen:.0f} (no unit)")
print(f"Parasitic rate adding 1% in last dose: {parasitic:.4f} nm/h")
print("all assertions hold")
```

Output:

```
Initial, final radius: 50, 20 nm
Pore length: 50 micrometre
Growth per cycle: 0.04 nm; cycles: 750
Film density: 29 Sr atoms/nm^3
Uptake per cycle K: 1.16 molecules/nm^2
Precursor mass: 470 u; diameter: 1.0 nm
Temperature: 523 K
Precursor, total pressure: 0.1, 1.0 Torr
Sticking: 0.01; end coverage: 0.99
Mean molecular speed: 153.5 m/s
D/(r v) from wall exchange: 0.6660 (no unit)
D/(r v) from formula: 0.6667 (no unit)
Test pore length: 10 micrometre
Test growth per cycle: 3 nm; cycles: 10
Test to 47 nm, summed dose/K: simulated 15453, closed form 15474
Test to 35 nm, summed dose/K: simulated 101891, closed form 102050
Test to 20 nm, summed dose/K: simulated 342375, closed form 343282
Short pore L/r 5 to 10, dose ratio: 1.059
First dose/K simulated: 375361 (no unit)
First dose/K diffusive law: 375000 (no unit)
First dose/K sticking term: 461 (no unit)
Flat-surface unit K sqrt(2 pi m k T): 1.637e-06 Torr s
First-cycle exposure: 0.614 Torr s
Last-cycle exposure: 3.822 Torr s
First dose time: 6.14 s
Last dose time: 38.22 s
Total, explicit sum: 1149.57 Torr s
Total, midpoint form: 1149.57 Torr s
Total, leading law: 1151.18 Torr s
Total, leading law: 1.535e+05 Pa s
Leading-law excess: 0.140 %
Total dosing time: 3.19 h
Leading-law total to 40 nm: 191.9 Torr s
Leading-law total to 30 nm: 511.6 Torr s
Leading-law total to 10 nm: 3069.8 Torr s
Fixed last dose / matched doses: 2.494 (no unit)
Molecular size, last dose: +7.87 %
Molecular size, total: +5.45 %
Extra resistance c, both ends of an open tube: 2.70 (no unit)
Upper bound on mouth effect (c of both ends), first dose: +1.44 %
Pore bottom, first dose: +0.10 %
Sticking term alone, total: +0.049 %
Decay length of low-coverage tail, first dose: 577 nm
Shell curvature, last dose: -0.100 %
Mouth film alone (offset by film on closed end), last dose: +0.120 %
Gas inventory / wall uptake: 3.98e-05 (no unit)
Mean free path among like molecules: 12.2 micrometre
That mean free path / initial diameter: 122 (no unit)
Parasitic rate adding 1% in last dose: 0.0377 nm/h
all assertions hold
```
